# Silanol Acidity from Bond Valences and the Charging of Silica: test program

```python
"""
Result under test: the MUSIC rule log K = -A*(sum of bond valences - 2)
gives an intrinsic silanol pKa of 7.92 for A = 19.8 and an SiO- oxygen with
one Si-O bond (valence 1) and three accepted hydrogen bonds (valence 0.2).
K is the constant for adding a proton to the base; the valence sum is that
of the base. The constants are then used on a charged model silica surface.
psi0: potential at the sites; psi_d: potential at the diffuse-layer start,
identified with the zeta potential; sigma: surface charge density.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.optimize import brentq

SLOPE = 19.8
S_ACCEPT = 0.2
S_DONOR = 1.0 - S_ACCEPT
S_SI = 4.0 / 4.0
B_LENGTH = 0.37          # angstrom, bond-valence softness
TEMP = 298.15
RT = const.R * TEMP
LN10 = np.log(10.0)
FARADAY = const.e * const.N_A
V_T = RT / FARADAY


def log_k(bonds):
    """Protonation constant from the list of valences at the base oxygen."""
    return -SLOPE * (sum(bonds) - 2.0)


def silanol_constants(n_accept=3, s_accept=S_ACCEPT, s_si=S_SI):
    first = log_k([s_si] + [s_accept] * n_accept)
    second = log_k([s_si, 1.0 - s_accept] + [s_accept] * (n_accept - 1))
    return first, second


def site_probabilities(pH, psi0, logs):
    """Boltzmann probabilities of a site holding 0, 1 or 2 protons."""
    g_bind = np.array([0.0, -RT * LN10 * logs[0],
                       -RT * LN10 * (logs[0] + logs[1])])
    protons = np.arange(3)
    mu_h = -RT * LN10 * pH - FARADAY * psi0
    exponent = (-g_bind + protons * mu_h) / RT
    weights = np.exp(exponent - exponent.max())
    return weights / weights.sum()


def titration_point(mean_protons, logs):
    """pH at zero potential where a site holds the given mean proton number."""
    def excess(pH):
        p = site_probabilities(pH, 0.0, logs)
        return p[1] + 2.0 * p[2] - mean_protons
    return brentq(excess, -15.0, 25.0, xtol=1e-12)


logs = silanol_constants()
pka = logs[0]

# Titration of explicit states against the closed results
half_1 = titration_point(0.5, logs)
half_2 = titration_point(1.5, logs)
assert abs(half_1 - SLOPE * (1.0 - 3 * S_ACCEPT)) < 1e-8
assert abs(half_1 - 7.9) < 0.05
assert abs((half_1 - half_2) - SLOPE * (S_DONOR - S_ACCEPT)) < 1e-8


def net_charge(pH):
    p = site_probabilities(pH, 0.0, logs)
    return p[2] - p[0]


pzc = brentq(net_charge, -2.0, 7.0, xtol=1e-12)
assert abs(pzc - 0.5 * sum(logs)) < 1e-6

# Dependence on the number of accepted bonds
pka_by_n = {n: titration_point(0.5, silanol_constants(n)) for n in (2, 3, 4)}
for n, value in pka_by_n.items():
    assert abs(value - SLOPE * (1.0 - S_ACCEPT * n)) < 1e-6

# Sensitivities from finite differences of the titration midpoint
step = 1e-4
up = titration_point(0.5, silanol_constants(s_accept=S_ACCEPT + step))
down = titration_point(0.5, silanol_constants(s_accept=S_ACCEPT - step))
slope_accept = (up - down) / (2 * step)
assert abs(slope_accept + 3 * SLOPE) < 1e-4


def pka_stretched(delta_r):
    s_si = S_SI * np.exp(-delta_r / B_LENGTH)
    return titration_point(0.5, silanol_constants(s_si=s_si))


slope_r = (pka_stretched(step) - pka_stretched(-step)) / (2 * step)
assert abs(slope_r - SLOPE * S_SI / B_LENGTH) < 1e-3
shift_r = pka_stretched(0.01) - pka_stretched(0.0)

# Same counting for dissolved species; reference constants are rough inputs
water_base = log_k([S_DONOR] * 2 + [S_ACCEPT] * 2)
hydroxide = log_k([S_DONOR] + [S_ACCEPT] * 3)
ROUGH_PKW = 14.0
ROUGH_SILICIC = 9.8
err_hydroxide = hydroxide - ROUGH_PKW
err_silicic = pka - ROUGH_SILICIC
one_bond = SLOPE * S_ACCEPT
assert abs(water_base) < 1e-10   # H3O+ has pKa 0 at unit water activity
assert max(abs(err_hydroxide), abs(err_silicic)) < one_bond

# Charged surface with a Stern layer and a diffuse layer
SITES_NM2 = 5.0
SALT_MM = 10.0           # mmol/L, numerically equal to mol/m3
STERN = 1.0
EPS_R = 78.5
eps = EPS_R * const.epsilon_0
kT = const.k * TEMP
site_charge = SITES_NM2 * 1e18 * const.e
debye = np.sqrt(eps * kT / (2 * const.e**2 * const.N_A * SALT_MM))
grahame = np.sqrt(8 * eps * kT * const.N_A * SALT_MM)


def surface_state(pH):
    """Return ionized fraction, sigma, psi0 and psi_d at the given pH."""
    def unpack(y):
        sigma = grahame * np.sinh(y / 2)
        psi0 = y * V_T + sigma / STERN
        return sigma, psi0, site_probabilities(pH, psi0, logs)

    def mismatch(y):
        sigma, _, p = unpack(y)
        return sigma - site_charge * (p[2] - p[0])

    y = brentq(mismatch, -12.0, 12.0, xtol=1e-13)
    sigma, psi0, p = unpack(y)
    return p[0], sigma, psi0, y * V_T


ph_values = [4.0, 6.0, pka, 9.0]
states = [surface_state(pH) for pH in ph_values]

for pH, (alpha, sigma, psi0, psi_d) in zip(ph_values, states):
    # Differential equation solved directly, lengths in Debye lengths
    y_d = psi_d / V_T
    x = np.linspace(0.0, 15.0, 301)
    guess = np.vstack([y_d * np.exp(-x), -y_d * np.exp(-x)])
    sol = solve_bvp(lambda t, y: np.vstack([y[1], np.sinh(y[0])]),
                    lambda a, b: np.array([a[0] - y_d, b[0]]),
                    x, guess, tol=1e-7, max_nodes=20000)
    assert sol.success
    sigma_ode = -eps * V_T / debye * sol.sol(0.0)[1]
    p = site_probabilities(pH, psi0, logs)
    sigma_sites = site_charge * (p[2] - p[0])
    assert abs(sigma_ode / sigma_sites - 1.0) < 1e-4
    # Two-state titration law against the three-state surface
    law = pka + np.log10(alpha / (1 - alpha)) - psi0 / (V_T * LN10)
    assert abs(law - pH) < 1e-3

alpha_at_pka = states[2][0]
assert alpha_at_pka < 0.5
assert all(a[3] > b[3] for a, b in zip(states, states[1:]))

print(f"Slope A: {SLOPE:.1f} per v.u.")
print(f"Si-O valence: {S_SI:.1f} v.u.")
print(f"Accepted / donated H valence: {S_ACCEPT:.1f} / {S_DONOR:.1f} v.u.")
print(f"Valence sum at SiO-: {S_SI + 3 * S_ACCEPT:.1f} v.u.")
print(f"Valence sum at SiOH: {S_SI + S_DONOR + 2 * S_ACCEPT:.1f} v.u.")
print(f"Silanol pKa from rule: {pka:.2f}")
print(f"Half-ionization pH at zero potential: {half_1:.2f}")
print(f"log K of second protonation: {logs[1]:.2f}")
print(f"Gap between the two constants: {half_1 - half_2:.2f}")
print(f"Point of zero charge: pH {pzc:.2f}")
for n, value in pka_by_n.items():
    print(f"pKa with {n} accepted bonds: {value:.2f}")
print(f"Temperature: {TEMP:.2f} K")
print(f"RT ln10: {RT * LN10 / 1000:.3f} kJ/mol")
print(f"Free energy per v.u.: {SLOPE * RT * LN10 / 1000:.1f} kJ/mol")
print(f"Deprotonation free energy: {pka * RT * LN10 / 1000:.1f} kJ/mol")
print(f"dpKa/d(accepted valence): {slope_accept:.1f} per v.u.")
print(f"pKa change, +0.01 v.u. per H bond: {slope_accept * 0.01:.2f}")
print(f"Bond-valence softness b: {B_LENGTH:.2f} angstrom")
print(f"dpKa/dR(Si-O): {slope_r:.1f} per angstrom")
print(f"pKa change, Si-O longer by 0.01 angstrom: {shift_r:.2f}")
print(f"Rule for H3O+ pKa: {abs(water_base):.2f}")
print(f"Rule for H2O pKa: {hydroxide:.2f}; rough value {ROUGH_PKW:.0f}")
print(f"Rule minus rough value, H2O: {err_hydroxide:.1f}")
print(f"Rough silicic acid pKa: {ROUGH_SILICIC:.1f}")
print(f"Rule minus rough value, silicic acid: {err_silicic:.1f}")
print(f"pKa change per accepted bond: {-one_bond:.2f}")
print(f"Site density: {SITES_NM2:.1f} per nm2")
print(f"Full site charge: {site_charge:.3f} C/m2")
print(f"Salt: {SALT_MM:.1f} mmol/L; relative permittivity {EPS_R:.1f}")
print(f"Stern capacitance: {STERN:.1f} F/m2")
print(f"Debye length: {debye * 1e9:.2f} nm")
print(f"Grahame prefactor: {grahame * 1000:.2f} mC/m2")
print(f"Thermal voltage: {V_T * 1000:.2f} mV")
for pH, (alpha, sigma, psi0, psi_d) in zip(ph_values, states):
    print(f"pH {pH:.2f}: ionized {100 * alpha:.3f} %, "
          f"sigma {sigma * 1000:.2f} mC/m2")
    print(f"  psi0 {psi0 * 1000:.1f} mV, zeta {psi_d * 1000:.1f} mV")
shift = -states[2][2] / (V_T * LN10)
print(f"Electrostatic pH shift at pH = pKa: {shift:.2f}")
print("PASS")
```

Running it gives:

```
Slope A: 19.8 per v.u.
Si-O valence: 1.0 v.u.
Accepted / donated H valence: 0.2 / 0.8 v.u.
Valence sum at SiO-: 1.6 v.u.
Valence sum at SiOH: 2.2 v.u.
Silanol pKa from rule: 7.92
Half-ionization pH at zero potential: 7.92
log K of second protonation: -3.96
Gap between the two constants: 11.88
Point of zero charge: pH 1.98
pKa with 2 accepted bonds: 11.88
pKa with 3 accepted bonds: 7.92
pKa with 4 accepted bonds: 3.96
Temperature: 298.15 K
RT ln10: 5.708 kJ/mol
Free energy per v.u.: 113.0 kJ/mol
Deprotonation free energy: 45.2 kJ/mol
dpKa/d(accepted valence): -59.4 per v.u.
pKa change, +0.01 v.u. per H bond: -0.59
Bond-valence softness b: 0.37 angstrom
dpKa/dR(Si-O): 53.5 per angstrom
pKa change, Si-O longer by 0.01 angstrom: 0.53
Rule for H3O+ pKa: 0.00
Rule for H2O pKa: 11.88; rough value 14
Rule minus rough value, H2O: -2.1
Rough silicic acid pKa: 9.8
Rule minus rough value, silicic acid: -1.9
pKa change per accepted bond: -3.96
Site density: 5.0 per nm2
Full site charge: 0.801 C/m2
Salt: 10.0 mmol/L; relative permittivity 78.5
Stern capacitance: 1.0 F/m2
Debye length: 3.04 nm
Grahame prefactor: 11.74 mC/m2
Thermal voltage: 25.69 mV
pH 4.00: ionized 0.012 %, sigma -0.09 mC/m2
  psi0 -0.5 mV, zeta -0.4 mV
pH 6.00: ionized 0.513 %, sigma -4.11 mC/m2
  psi0 -21.7 mV, zeta -17.6 mV
pH 7.92: ionized 2.701 %, sigma -21.64 mC/m2
  psi0 -92.1 mV, zeta -70.5 mV
pH 9.00: ionized 4.989 %, sigma -39.97 mC/m2
  psi0 -139.6 mV, zeta -99.6 mV
Electrostatic pH shift at pH = pKa: 1.56
PASS
```
